# Appendix: The condition $r\ll Z/2c^2$ in the ZORA power law at a point nucleus

At a point nucleus the radial functions of the zeroth-order regular approximation (ZORA) behave as $r^{\gamma-1}$, provided that $r\ll Z/2c^2$. When this condition is dropped, the power law is multiplied by a series in $r$. Its linear term is the first correction, derived here and evaluated for a model of the 5d shell of platinum.

## Premises and radial equation

Formulas are in atomic units, with $c=1/\alpha$ and $\zeta=Z\alpha<1$. Energies exclude the rest energy. In the region considered, the potential energy is $V=-Z/r+V_0$, where the constant $V_0<2c^2$ represents screening by the other electrons. The two-component ZORA equation is

$$
\left[\boldsymbol\sigma\cdot\mathbf p\,K\,\boldsymbol\sigma\cdot\mathbf p+V\right]\psi=E\psi,\qquad K=\frac{c^2}{2c^2-V}. \tag{1}
$$

For a spherical potential the kinetic operator equals $\mathbf p\cdot K\mathbf p+(K'/r)\,\boldsymbol\sigma\cdot\mathbf l$, where the prime denotes $d/dr$. On a spinor harmonic, $\boldsymbol\sigma\cdot\mathbf l=-(\kappa+1)$, with $\kappa=l$ for $j=l-\tfrac12$ and $\kappa=-(l+1)$ for $j=l+\tfrac12$. In both cases $l(l+1)=\kappa(\kappa+1)$.

Scalar ZORA omits the spin–orbit term. We treat both forms together by setting $\eta=\kappa+1$ for two-component ZORA and $\eta=0$ for scalar ZORA. The radial factor $R$ of $\psi$ then obeys

$$
-\frac{1}{r^2}\left(r^2KR'\right)'+\left[\frac{l(l+1)K}{r^2}-\frac{\eta K'}{r}+V-E\right]R=0. \tag{2}
$$

Define

$$
r_0=\frac{Z}{2c^2-V_0},\qquad x=\frac{r}{r_0},\qquad \varepsilon=\frac{E-V_0}{2c^2-V_0}, \tag{3}
$$

and suppose that $|\varepsilon|<1$. Without screening, $r_0=Z/2c^2$. In these variables $K=(c^2r_0/Z)\,x/(1+x)$ and $rK'/K=1/(1+x)$. Multiplying Eq. (2) by $-r^2/K$ and writing $D=x\,d/dx$ gives

$$
\left[D^2+D-l(l+1)+\frac{D+\eta}{1+x}+\zeta^2(1+x)(1+\varepsilon x)\right]R=0. \tag{4}
$$

## Where the condition enters

The condition $x\ll1$ is used in one step: the factors $1+x$ and $1+\varepsilon x$ in Eq. (4) are replaced by unity. The first replacement makes $K$ proportional to $r$, and the second drops $E-V_0$ against $Z/r$. The equation then contains no length and is solved by $R=x^s$, with

$$
s^2+2s+\eta-l(l+1)+\zeta^2=0. \tag{5}
$$

The roots are $s=-1\pm\gamma$, where $\gamma^2=l(l+1)+1-\eta-\zeta^2$ and $\gamma>0$. The lower root makes the Coulomb integral $\int R^2\,r\,dr$ diverge at the origin and is discarded. Hence $R\propto r^{\gamma-1}$, with

$$
\gamma=\sqrt{\kappa^2-\zeta^2}\ \ \text{(two-component)},\qquad
\gamma=\sqrt{l(l+1)+1-\zeta^2}\ \ \text{(scalar)}. \tag{6}
$$

Eliminating the small component from the Dirac equation gives Eq. (1) for the large component, with $K$ replaced by $c^2/(2c^2+E-V)$. This replaces $2c^2-V_0$ by $2c^2+E-V_0$ in Eq. (3) and leaves the form of Eq. (4) unchanged. Since Eq. (5) contains neither $r_0$ nor $\varepsilon$, the two-component exponent is the Dirac exponent. The scalar value of $\gamma^2$ differs from the Dirac value by $\kappa+1$, so these two agree if and only if $\kappa=-1$, that is, for s states.

## The first correction

Keep the factors dropped above and set

$$
R\propto x^{\gamma-1}\sum_{n\ge0}a_nx^n,\qquad a_0=1. \tag{7}
$$

Multiply Eq. (4) by $1+x$ and collect powers of $x$. With $a_n=0$ for $n<0$, the result for $n\ge1$ is

$$
\begin{aligned}
n(n+2\gamma)\,a_n={}&-\left[(\gamma+n-2)(\gamma+n-1)-l(l+1)+\zeta^2(2+\varepsilon)\right]a_{n-1}\\
&-\zeta^2(1+2\varepsilon)\,a_{n-2}-\zeta^2\varepsilon\,a_{n-3}.
\end{aligned} \tag{8}
$$

The origin is a regular singular point of Eq. (4), and the nearest other singular point is $x=-1$. By Fuchs's theorem the series therefore converges for $r<r_0$.

For $n=1$, Eq. (5) gives $\gamma(\gamma-1)-l(l+1)=-(\gamma-1+\eta)-\zeta^2$. Inserting this in Eq. (8) yields the first correction:

$$
R\propto r^{\gamma-1}\left[1+a_1\frac{r}{r_0}+O(x^2)\right],\qquad
a_1=\frac{\gamma-1+\eta-\zeta^2(1+\varepsilon)}{2\gamma+1}. \tag{9}
$$

The part $\gamma-1+\eta$ of the numerator comes from the terms containing $K'$, and the remainder comes from the term $(V-E)/K$. To first order, the local exponent $d\ln R/d\ln r$ is shifted by $a_1x$, and $R^2$ changes by the fraction $2a_1x$. The coefficient of $r$ in the bracket is

$$
b=\frac{a_1}{r_0}=\frac{(\gamma-1+\eta-\zeta^2)(2c^2-V_0)-\zeta^2(E-V_0)}{Z(2\gamma+1)}. \tag{10}
$$

A further term in $V$ proportional to $r^p$, with $p>0$, would change the coefficients of Eq. (4) at order $x^{1+p}$ and would leave $b$ unchanged.

**Dependence on $j$.** In two-component ZORA, $\gamma-1+\eta=\gamma+\kappa$. For $j=l-\tfrac12$ this sum tends to $2l$ as $\zeta\to0$, so $a_1$ remains finite in that limit. For $j=l+\tfrac12$ the two terms have opposite signs, $\gamma+\kappa=-\zeta^2/(\gamma+l+1)$, and

$$
a_1=-\frac{\zeta^2}{2\gamma+1}\left[1+\varepsilon+\frac{1}{\gamma+l+1}\right]. \tag{11}
$$

This coefficient is negative and of order $\zeta^2$. As $c\to\infty$ at fixed $Z$, $E$ and $V_0$, we have $\zeta^2/r_0\to2Z$ and $\gamma\to l+1$. Equation (11) then gives $b\to-Z/(l+1)$, the nonrelativistic cusp condition.

**Comparison with the Dirac function.** The Dirac coefficient $b_{\mathrm D}$ follows from Eq. (10) when the factor $2c^2-V_0$ is replaced by $2c^2+E-V_0$. At equal $V$ and $E$, it differs from the two-component coefficient by

$$
b_{\mathrm D}-b=\frac{E\,(\gamma+\kappa-\zeta^2)}{Z(2\gamma+1)}. \tag{12}
$$

Thus the two functions share their exponent, while their linear terms differ in proportion to the orbital energy.

## Size of the correction for platinum 5d

Take $Z=$ 78 and $l=2$, so that $\zeta^2=$ 0.324. The model has an assumed screening constant $V_0=$ 15000 eV and an assumed orbital energy $E=$ −8 eV. The same values are used for $5d_{3/2}$ ($\kappa=2$), $5d_{5/2}$ ($\kappa=-3$) and the scalar orbital. The principal quantum number enters Eq. (4) through $E$ alone. Apart from the exponents, the results below belong to this model.

Equation (3) gives $r_0=$ 111.5 fm and $\varepsilon=$ −0.0149. In the table, $r_1=r_0/(100|a_1|)$ is the radius at which the linear term reaches 1 % in magnitude. The quantity $\Delta=\sum_{n=1}^{12}a_nx^n$ is the relative departure from the power law, summed with Eq. (8). The two sample points, $x=$ 0.1 and $x=$ 0.5, lie at 11.2 fm and 55.8 fm.

| Quantity | $5d_{3/2}$ | $5d_{5/2}$ | scalar 5d |
|---|---|---|---|
| $\gamma-1$ | 0.917 | 1.946 | 1.584 |
| $a_1$ | 0.744 | −0.0542 | 0.205 |
| $r_1$ (fm) | 1.50 | 20.6 | 5.44 |
| $a_1x$ at $x=$ 0.1 (%) | 7.44 | −0.542 | 2.05 |
| $\Delta$ at $x=$ 0.1 (%) | 7.40 | −0.541 | 1.98 |
| $a_1x$ at $x=$ 0.5 (%) | 37.2 | −2.71 | 10.3 |
| $\Delta$ at $x=$ 0.5 (%) | 36.2 | −2.67 | 8.63 |

At both points the relative difference between the linear term and $\Delta$ is largest for the scalar orbital. It amounts to 3.8 % of $\Delta$ at the inner point and 19 % at the outer one.

Equation (10) also gives the sensitivity to the assumed parameters. Setting $V_0=0$ changes the three values of $b$ by no more than about 2.8 %, and setting $E=0$ changes them by a fraction no larger than about 6.9 × 10⁻⁶. From Eq. (12), the relative difference $(b_{\mathrm D}-b)/b$ is −7.9 × 10⁻⁶ for $5d_{3/2}$ and −8.0 × 10⁻⁶ for $5d_{5/2}$.

The first correction raises the $5d_{3/2}$ and scalar functions above their power laws and lowers the $5d_{5/2}$ function. Because of the cancellation in $\gamma+\kappa$ for $j=l+\tfrac12$, its magnitude is 13.7 times as large for $5d_{3/2}$ as for $5d_{5/2}$. In this point-nucleus model the linear term stays below 1 % out to 20.6 fm for $5d_{5/2}$, to 5.44 fm for the scalar orbital, and to 1.50 fm for $5d_{3/2}$.